\section*{Solution key: minority charge storage in an epitaxial Schottky diode}

\textbf{Model and conventions.} A metal contacts an n-type epilayer of uniform donor density $N_D$, grown on an n$^+$ substrate. The coordinate $x$ runs from the edge of the depletion layer, $x=0$, to the n--n$^+$ boundary, $x=L$, so $L$ is the thickness of the neutral part of the epilayer. Current densities are positive from metal to semiconductor, and the junction bias $V$ is positive in the forward direction. The thermal voltage is $V_T=kT/q$ with $q>0$. The barrier $\phi_B$ is a voltage, measured from the metal Fermi level to the conduction band edge at the interface, and it does not depend on bias. Donors are fully ionised, Boltzmann statistics hold for both carriers, and $n_i^2=N_cN_v\,e^{-E_g/kT}$.

The storage time is defined as a steady-state ratio,
\begin{equation}
\tau_s=\frac{Q}{J_n},
\label{def}
\end{equation}
where $Q$ is the charge per area of the excess holes in the neutral layer and $J_n$ is the electron current density over the barrier.

\subsection*{Problem 1. Electron current (5 marks)}
The electron quasi-Fermi level is flat through the depletion layer, and every electron that reaches the metal is absorbed. Find $J_n(V)$ for one isotropic band of effective mass $m$, and identify the Richardson constant $A^*$.

\textbf{Solution.} At the interface the conduction band edge lies $q(\phi_B-V)$ above the electron quasi-Fermi level of the semiconductor. The Maxwellian density there is
\begin{equation}
n_s=N_c\,e^{-(\phi_B-V)/V_T}.
\end{equation}
The half of the distribution that moves towards the metal carries the flux $n_sv_R$, with
\begin{equation}
v_R=\int_0^\infty v\sqrt{\frac{m}{2\pi kT}}\;e^{-mv^2/2kT}\,dv=\sqrt{\frac{kT}{2\pi m}} .
\end{equation}
The opposite flux from the metal sees the fixed barrier $\phi_B$. It therefore keeps the value that balances the first flux at $V=0$. The difference of the two gives
\begin{equation}
J_n=J_{n0}\left(e^{V/V_T}-1\right),\qquad J_{n0}=qN_cv_R\,e^{-\phi_B/V_T}.
\label{jn}
\end{equation}
Inserting $N_c=2(2\pi mkT/h^2)^{3/2}$ yields
\begin{equation}
qN_cv_R=\frac{4\pi q m k^2}{h^3}\,T^2=A^*T^2 .
\label{rich}
\end{equation}
For several ellipsoidal valleys the fluxes and the densities add valley by valley. Then $A^*$ and $N_c$ are separate sums, and the collection velocity is defined by $v_R=A^*T^2/(qN_c)$.

\subsection*{Problem 2. Holes at the depletion edge (5 marks)}
The hole quasi-Fermi level is flat through the depletion layer and coincides with the metal Fermi level. Find the excess hole density $\Delta$ at $x=0$.

\textbf{Solution.} At the interface the valence band edge lies $E_g-q\phi_B$ below the metal Fermi level. The hole density there does not depend on bias:
\begin{equation}
p_m=N_v\,e^{-(E_g-q\phi_B)/kT}.
\label{pm}
\end{equation}
In the neutral layer the conduction band edge lies $kT\ln(N_c/N_D)$ above the electron quasi-Fermi level, so the band bending is
\begin{equation}
V_b=V_{bi}-V,\qquad V_{bi}=\phi_B-V_T\ln\frac{N_c}{N_D}.
\label{vb}
\end{equation}
Holes must climb this bending to enter the neutral layer, hence
\begin{equation}
p(0)=p_m\,e^{-V_b/V_T}=\frac{n_i^2}{N_D}\,e^{V/V_T}.
\end{equation}
Subtracting the equilibrium value $n_i^2/N_D$ gives
\begin{equation}
\Delta=\frac{n_i^2}{N_D}\left(e^{V/V_T}-1\right).
\label{delta}
\end{equation}
As long as $V_b\ge0$, the density $p(0)$ does not exceed $p_m$. The condition $p_m\ll N_D$ is therefore sufficient for low injection at $x=0$ at every bias up to flat band.

\subsection*{Problem 3. Stored charge for two back boundaries (7 marks)}
In the neutral layer holes move by diffusion, with diffusion coefficient $D_p$ and lifetime $\tau_p$. Let $L_p=\sqrt{D_p\tau_p}$. Find $Q$ when the back boundary (a) reflects holes and (b) absorbs them.

\textbf{Solution.} The excess density obeys
\begin{equation}
L_p^2\,\frac{d^2\delta p}{dx^2}=\delta p,\qquad \delta p(0)=\Delta .
\end{equation}
(a) A reflecting boundary requires $d\,\delta p/dx=0$ at $x=L$. The solution and its integral are
\begin{equation}
\delta p=\Delta\,\frac{\cosh[(L-x)/L_p]}{\cosh(L/L_p)},\qquad
Q=q\Delta L_p\tanh\frac{L}{L_p}.
\label{qr}
\end{equation}
(b) An absorbing boundary requires $\delta p(L)=0$, so
\begin{equation}
\delta p=\Delta\,\frac{\sinh[(L-x)/L_p]}{\sinh(L/L_p)},\qquad
Q_a=q\Delta L_p\tanh\frac{L}{2L_p}.
\label{qa}
\end{equation}
For $L\ll L_p$ the first profile becomes uniform and the second becomes a straight line:
\begin{equation}
Q\to q\Delta L,\qquad Q_a\to\tfrac12\,q\Delta L .
\label{thin}
\end{equation}

\subsection*{Problem 4. The storage time (6 marks)}
Combine the results for a reflecting boundary and $L\ll L_p$. Show how bias and lifetime drop out, and bound the influence of a finite lifetime.

\textbf{Solution.} Both $\Delta$ in \eqref{delta} and $J_n$ in \eqref{jn} carry the factor $e^{V/V_T}-1$, which cancels in the ratio \eqref{def}:
\begin{equation}
\tau_s=\frac{q\,n_i^2L}{N_DJ_{n0}}
=\frac{qL\,N_cN_v}{N_DA^*T^2}\,\exp\!\left(-\frac{E_g-q\phi_B}{kT}\right).
\label{main}
\end{equation}
At fixed $L$ this depends neither on bias nor on $\tau_p$. With \eqref{rich} and \eqref{pm} it takes the form
\begin{equation}
\tau_s=\frac{L}{v_R}\,\frac{p_m}{N_D}.
\label{short}
\end{equation}
The storage time is thus the time to cross $L$ at the collection velocity, multiplied by the ratio of interface holes to donors.

For finite $u=L/L_p$, equation \eqref{qr} replaces $\tau_s$ by $\tau_s\tanh(u)/u$. The derivative of $\tanh u$ is $1-\tanh^2u$, which lies between $1-u^2$ and 1 for $u\ge0$. Integration from 0 to $u$ gives
\begin{equation}
1-\frac{u^2}{3}\le\frac{\tanh u}{u}\le1 ,
\label{bound}
\end{equation}
so the finite lifetime lowers the ratio by at most the fraction $u^2/3$.

With an absorbing boundary and $L\ll L_p$, equation \eqref{thin} gives $Q_a/J_n=\tau_s/2$.

\subsection*{Problem 5. Charge per total current (6 marks)}
The terminal current also contains the hole current $J_p$ that enters at $x=0$. Find the ratio of charge to total current for both boundaries with $L\ll L_p$.

\textbf{Solution.} For the reflecting boundary the slope of \eqref{qr} at $x=0$ gives
\begin{equation}
J_p=\frac{qD_p\Delta}{L_p}\tanh\frac{L}{L_p}=\frac{Q}{\tau_p}:
\label{jp}
\end{equation}
the hole current replaces what recombines. Dividing $J_n+J_p$ by $Q$ and inverting yields
\begin{equation}
\frac{Q}{J_n+J_p}=\left(\frac1{\tau_s}+\frac1{\tau_p}\right)^{-1}.
\label{totr}
\end{equation}
For the absorbing boundary the straight profile carries $J_p=qD_p\Delta/L$, so $Q_a/J_p=L^2/(2D_p)$ and
\begin{equation}
\frac{Q_a}{J_n+J_p}=\left(\frac{2}{\tau_s}+\frac{2D_p}{L^2}\right)^{-1}.
\label{tota}
\end{equation}
Both ratios reduce to those of Problem 4 when the electron current dominates, which requires $\tau_s\ll\tau_p$ in the first case and $\tau_s\ll L^2/D_p$ in the second.

\subsection*{Problem 6. Charge ratio and extraction time (5 marks)}
The bias of a diode with a reflecting boundary is returned abruptly to zero. Take $L$ as fixed and neglect recombination. Find how the stored charge decays.

\textbf{Solution.} For $t>0$ the excess vanishes at $x=0$, and its slope vanishes at $x=L$. The modes that satisfy both conditions are $\sin[(2k+1)\pi x/2L]$ with $k=0,1,2,\dots$ Expanding the uniform initial profile in them gives
\begin{equation}
\delta p=\Delta\sum_{k=0}^{\infty}\frac{4}{(2k+1)\pi}\,\sin\frac{(2k+1)\pi x}{2L}\;e^{-(2k+1)^2t/t_1},\qquad
t_1=\frac{4L^2}{\pi^2D_p}.
\end{equation}
Integration over the layer yields
\begin{equation}
\frac{Q(t)}{Q(0)}=\sum_{k=0}^{\infty}\frac{8}{\pi^2(2k+1)^2}\,e^{-(2k+1)^2t/t_1}.
\label{decay}
\end{equation}
The late decay has the time constant $t_1$, which contains neither $\phi_B$ nor $N_D$. The storage time $\tau_s$ fixes how much charge a given current stores, while $t_1$ fixes how fast diffusion removes it.

\subsection*{Problem 7. PtSi clamp diode on an n-Si epilayer (16 marks)}
A clamp diode has an epilayer of thickness $d=$ 1000 nm with $N_D=$ 10¹⁶ cm$^{-3}$ on an n$^+$ substrate that reflects holes. Its area is 10⁻⁵ cm$^2$, its temperature is 300 K, and it carries $J_n=$ 10 A/cm$^2$. Compiled values for silicon at 300 K are $E_g=$ 1.12 eV (listed by Dahvyd Wing, 2021) and a static dielectric constant $\varepsilon_r=$ 11.7 (listed by Ioffe Institute). The remaining parameters are assumed, so the results are those of the model:

\begin{center}
\begin{tabular}{lll}
Assumed parameter & Value & Unit\\ \hline
barrier $\phi_B$ & 0.85 & V\\
$N_c$ & 3 × 10¹⁹ & cm$^{-3}$\\
$N_v$ & 2 × 10¹⁹ & cm$^{-3}$\\
$A^*$ & 110 & A cm$^{-2}$ K$^{-2}$\\
$D_p$ & 10 & cm$^2$/s\\
$\tau_p$ & 10⁻⁶ & s\\
electron mobility $\mu_n$ & 1000 & cm$^2$/(V s)
\end{tabular}
\end{center}

Find (a) the neutral thickness, (b) the storage time and the number of stored holes, (c) whether the premises hold, (d) the effect of bias through the depletion width, and (e) the effect of the back boundary and of the barrier.

\textbf{Solution.} (a) The saturation current density is $J_{n0}=$ 5.20 × 10⁻⁸ A/cm$^2$. Inverting \eqref{jn} gives the junction bias $V=V_T\ln(1+J_n/J_{n0})=$ 0.493 V. From \eqref{vb} the built-in voltage is 0.643 V. In the depletion approximation
\begin{equation}
w=\sqrt{\frac{2\varepsilon_r\varepsilon_0(V_{bi}-V)}{qN_D}},\qquad L=d-w,
\end{equation}
which gives $w=$ 139 nm and $L=$ 861 nm.

(b) The collection velocity is $v_R=$ 2.06 × 10⁶ cm/s, and the interface hole density is $p_m=$ 5.82 × 10¹⁴ cm$^{-3}$. Equation \eqref{short}, or equally \eqref{main}, gives
\begin{center}
$\tau_s=$ 2.43 × 10⁻¹² s.
\end{center}
The number of stored holes is the area times $J_n\tau_s/q$, which is 1520. If holes carried the whole current into a layer with the same reflecting boundary, \eqref{jp} would give a charge $J\tau_p$ per area. At equal current density that charge is larger by the factor $\tau_p/\tau_s=$ 4.11 × 10⁵.

(c) The checks are as follows.
\begin{itemize}
\item Low injection: $\Delta/N_D=$ 1.76 × 10⁻⁴. Up to flat band the hole density at $x=0$ does not exceed $p_m$, which is 5.82 percent of $N_D$.
\item Thin layer: $L_p=$ 3.16 × 10⁴ nm and $u=$ 0.0272. By \eqref{bound} the finite lifetime lowers the ratio by at most 0.0247 percent.
\item Drift: the electron current produces an ohmic drop $J_nL/(q\mu_nN_D)$ across the neutral layer, equal to $r=$ 0.0208 in units of $V_T$. Without recombination the hole current vanishes, and the hole density follows $e^{rx/L}$. It rises across the layer by 2.10 percent.
\item Total current: equation \eqref{totr} changes the ratio by a fraction smaller than $\tau_s/\tau_p=$ 2.43 × 10⁻⁶.
\end{itemize}
The extraction time constant of Problem 6 is $t_1=$ 3.00 × 10⁻¹⁰ s, which is longer than $\tau_s$. The small $\tau_s$ therefore expresses a small stored charge and not a fast removal of holes.

(d) Bias enters \eqref{main} through $L$. As $V\to0$ the depletion width is 288 nm and the storage time is 2.01 × 10⁻¹² s. From there up to the bias of part (a), both $J_n$ and $L$ grow with $V$, so the ohmic drop does not exceed the value $r$ found in (c). In this range $\tau_s$ is proportional to $d-w$ and rises to 2.43 × 10⁻¹² s.

(e) An absorbing back boundary at the same $L$ gives $Q_a/J_n=\tau_s/2=$ 1.22 × 10⁻¹² s. The hole current is then 0.329 percent of the electron current, and \eqref{tota} gives 1.21 × 10⁻¹² s per total current.

At fixed $L$, raising the barrier by $\delta\phi$ multiplies $\tau_s$ by $e^{\delta\phi/V_T}$, because the electron current at a given bias falls while the hole density at the depletion edge stays the same. An increase of $V_T\ln10=$ 0.0595 V makes the storage time ten times longer.